# Emission rates in transparent dielectrics: virtual and real cavity local fields: test program

```python
"""
Spontaneous emission in a transparent dielectric, relative to vacuum:
  virtual cavity: n*((n^2+2)/3)^2      real cavity: n*(3n^2/(2n^2+1))^2
Both equal 1 + (7/6)x + O(x^2), with x = 4*pi*N*alpha, and differ by (4/9)x^2 + O(x^3).
n: refractive index, eps = n^2, N: host density, alpha: host polarizability,
k0 = omega/c: vacuum wavenumber, a: radius of the empty sphere.
Hartree atomic units with 4*pi*eps0 = 1.
Independent roads: Fourier quadrature of the dipole field, contour integration
of the multiple-scattering series, lattice sums, Maxwell matching at a sphere,
a two-atom integral, and linear algebra for a cluster of dipoles.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.special import spherical_jn
from scipy.constants import physical_constants, fine_structure

mp.mp.dps = 30
PI = np.pi


def virtual_rate(n):
    return n * ((n**2 + 2) / 3)**2


def real_rate(n):
    return n * (3 * n**2 / (2 * n**2 + 1))**2


def index_from_x(x):
    return np.sqrt((1 + 2 * x / 3) / (1 - x / 3))


def gauss_panels(start, stop, panels, order=16):
    nodes, weights = np.polynomial.legendre.leggauss(order)
    edges = np.linspace(start, stop, panels + 1)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[1:] + edges[:-1])[:, None] / 2
    return (mid + half * nodes).ravel(), (half * weights).ravel()


# --- Fourier transform of the dipole field outside a tiny sphere ---
def transverse_kernel(k, k0):
    return 4 * PI / 3 + 4 * PI * k0**2 / (k**2 - k0**2)


k_test, k0_test = 2.0, 1.0 + 0.3j      # damping makes the integral converge
r, w = gauss_panels(1e-3, 100.0, 500)
phase = np.exp(1j * k0_test * r)
iso = phase * (k0_test**2 / r + 1j * k0_test / r**2 - 1 / r**3)
radial = phase * (-k0_test**2 / r - 3j * k0_test / r**2 + 3 / r**3)
j0, j1, j2 = [spherical_jn(l, k_test * r) for l in range(3)]
ft_trans = 4 * PI * np.sum(w * r**2 * (iso * j0 + radial * j1 / (k_test * r)))
ft_long = 4 * PI * np.sum(
    w * r**2 * (iso * j0 + radial * (j1 / (k_test * r) - j2)))
assert abs(ft_trans - transverse_kernel(k_test, k0_test)) < 1e-4
assert abs(ft_long + 8 * PI / 3) < 1e-4


# --- Virtual cavity: integrate the summed scattering series over k ---
def scattering_rate(x):
    """Im of the k integral; the path passes below the poles (outgoing waves)."""
    k_max = 2 * index_from_x(x) + 1     # k in units of k0
    t, wt = gauss_panels(0.0, k_max, 40)
    k = t - 0.5j * np.sin(PI * t / k_max)
    dk = 1 - 0.5j * PI / k_max * np.cos(PI * t / k_max)
    kernel = transverse_kernel(k, 1.0)
    series = kernel / (1 - x / (4 * PI) * kernel)
    return np.sum(wt * dk * k**2 * series).imag / (2 * PI**2)


assert abs(scattering_rate(0.0) - 1) < 1e-8
for x_try in (0.1, 0.75, 1.3):
    assert abs(scattering_rate(x_try) - virtual_rate(index_from_x(x_try))) < 1e-7


# --- Lorentz field from sums over planes of a simple cubic lattice ---
def plane_field(z, shift, radius=300):
    """Normal field of a plane of unit normal dipoles, far tail integrated."""
    u = np.arange(-radius - 1, radius + 2) + shift
    rho2 = u[:, None]**2 + u[None, :]**2
    r2 = rho2 + z**2
    r2 = r2[(rho2 < radius**2) & (r2 > 0)]
    tail = -2 * PI * radius**2 / (radius**2 + z**2)**1.5
    return np.sum((3 * z**2 - r2) / r2**2.5) + tail


slab_site = sum(plane_field(float(z), 0.0) for z in range(-5, 6))
slab_body = sum(plane_field(z + 0.5, 0.5) for z in range(-5, 5))
lorentz_site = slab_site + 4 * PI      # macroscopic slab field is -4 pi P
lorentz_body = slab_body + 4 * PI
assert abs(lorentz_site - 4 * PI / 3) < 1e-3
assert abs(lorentz_body - 4 * PI / 3) < 1e-3


# --- Real cavity: Maxwell matching for a dipole at the centre of a sphere ---
def cavity_amplitudes(n, k0a):
    """Reflected and transmitted amplitudes of the electric dipole wave."""
    n, x_in = mp.mpf(float(n)), mp.mpf(float(k0a))
    y_out = n * x_in

    def h1(s):
        return -mp.expj(s) * (s + 1j) / s**2

    def h1_slope(s):                    # derivative of s*h1(s)
        return -mp.expj(s) * (1j - 1 / s - 1j / s**2)

    matrix = mp.matrix([[mp.re(h1(x_in)), -h1(y_out)],
                        [mp.re(h1_slope(x_in)), -h1_slope(y_out) / n**2]])
    reflected, transmitted = mp.lu_solve(
        matrix, mp.matrix([-h1(x_in), -h1_slope(x_in)]))
    return reflected, transmitted


def cavity_rate(n, k0a):
    return float(1 + mp.re(cavity_amplitudes(n, k0a)[0]))


for n_try in (1.2, 1.5, 2.0):
    for size in (0.001, 0.3):
        refl, trans = cavity_amplitudes(n_try, size)
        outgoing_power = float(abs(trans)**2) / n_try**3
        assert abs(cavity_rate(n_try, size) - outgoing_power) < 1e-9
    assert abs(cavity_rate(n_try, 0.001) - real_rate(n_try)) < 1e-4
    refl, trans = cavity_amplitudes(n_try, 0.001)
    eps_try = n_try**2
    static_factor = complex(trans) / eps_try
    assert abs(static_factor - 3 * eps_try / (2 * eps_try + 1)) < 1e-2
    reaction = float(mp.re(2j * refl / 3)) * 0.001**3   # times a^3
    assert abs(reaction - 2 * (eps_try - 1) / (2 * eps_try + 1)) < 1e-4


# --- First order in alpha: emitter plus one host atom, all positions ---
def pair_coefficient(k0a):
    """Coefficient of x; r runs from a up the imaginary direction."""
    a = mp.mpf(k0a)

    def integrand(s):
        q = a + 1j * s
        across = 1 / q + 1j / q**2 - 1 / q**3
        along = 2 / q**3 - 2j / q**2
        return 1j * q**2 * mp.exp(2j * q) * (2 * across**2 + along**2)

    value = mp.quad(integrand, [0, a, 4 * a, 16 * a, 64 * a, 64 * a + 5, 40])
    return float(mp.im(value)) / 2


pair_large, pair_small = pair_coefficient(0.2), pair_coefficient(0.02)
assert abs(pair_small - 7 / 6) < 1e-3

xs = sp.symbols('x', positive=True)
n_sym = sp.sqrt((1 + 2 * xs / 3) / (1 - xs / 3))


def taylor(expr):
    return [sp.nsimplify(sp.diff(expr, xs, m).subs(xs, 0) / sp.factorial(m))
            for m in range(3)]


series_virtual = taylor(virtual_rate(n_sym))
series_real = taylor(real_rate(n_sym))
assert series_virtual[0] == series_real[0] == 1
assert series_virtual[1] == series_real[1]
assert abs(float(series_virtual[1]) - pair_small) < 1e-3
second_difference = sp.simplify(series_virtual[2] - series_real[2])
assert second_difference == sp.Rational(4, 9)


# --- Removing one host atom: E_vac = E_loc * (1 - alpha * reaction field) ---
def dipole_tensor(v):
    dist = np.linalg.norm(v)
    return (3 * np.outer(v, v) / dist**2 - np.eye(3)) / dist**3


def induced_dipoles(sites, pol, applied):
    size = len(sites)
    matrix = np.eye(3 * size) / pol
    for i in range(size):
        for j in range(size):
            if i != j:
                matrix[3*i:3*i+3, 3*j:3*j+3] -= dipole_tensor(sites[i] - sites[j])
    return np.linalg.solve(matrix, applied)


axis = (-1.0, 0.0, 1.0)
others = np.array([(p, q, s) for p in axis for q in axis for s in axis
                   if (p, q, s) != (0.0, 0.0, 0.0)])
full = np.vstack([np.zeros((1, 3)), others])
pol_cluster = 0.05
z_unit = np.array([0.0, 0.0, 1.0])
to_centre = np.hstack([dipole_tensor(v) for v in others])
e_loc = induced_dipoles(full, pol_cluster, np.tile(z_unit, 27))[2] / pol_cluster
e_vac = 1 + (to_centre @ induced_dipoles(
    others, pol_cluster, np.tile(z_unit, 26)))[2]
reaction_cluster = (to_centre @ induced_dipoles(
    others, pol_cluster, to_centre.T @ z_unit))[2]
assert abs(e_vac - e_loc * (1 - pol_cluster * reaction_cluster)) < 1e-10
assert abs(e_vac - e_loc) > 1e-3        # the removal has a visible effect

eps = sp.symbols('epsilon', positive=True)
alpha_reaction = (eps - 1) / (eps + 2) * 2 * (eps - 1) / (2 * eps + 1)
assert sp.simplify((eps + 2) / 3 * (1 - alpha_reaction)
                   - 3 * eps / (2 * eps + 1)) == 0

# second-order difference for a true vacancy in a simple cubic lattice
g = np.arange(-30, 31, dtype=float)
gx, gy, gz = np.meshgrid(g, g, g, indexing='ij')
d2 = gx**2 + gy**2 + gz**2
keep = d2 > 0
gx, gy, gz, d2 = gx[keep], gy[keep], gz[keep], d2[keep]
reaction_sum = np.sum(((3*gz*gx)**2 + (3*gz*gy)**2 + (3*gz**2 - d2)**2) / d2**5)
lattice_difference = 2 * reaction_sum / (4 * PI)**2

# --- Worked example with round model parameters ---
omega, dipole, alpha_host, radius = 0.1, 1.0, 10.0, 5.0
densities = (0.0006, 0.002, 0.006)
k0 = omega * fine_structure
gamma0 = 4 * k0**3 * dipole**2 / 3
ns_per_au = physical_constants['atomic unit of time'][0] * 1e9

print(f"omega = {omega} hartree, d = {dipole} a.u.")
print(f"alpha = {alpha_host} bohr^3, cavity radius a = {radius} bohr")
print(f"k0 = {k0:.4e} bohr^-1, k0*a = {k0 * radius:.4e}")
print(f"vacuum rate = {gamma0:.4e} a.u.")
print(f"vacuum lifetime = {1 / gamma0:.4e} a.u. = {ns_per_au / gamma0:.2f} ns")
for density in densities:
    x = 4 * PI * density * alpha_host
    n = index_from_x(x)
    rv, rr = virtual_rate(n), real_rate(n)
    assert abs(cavity_rate(n, k0 * radius) - rr) < 1e-3
    print(f"N = {density} bohr^-3: x = {x:.5f}, n = {n:.5f}, n^2 = {n**2:.5f}")
    print(f"  field factors: virtual {(n**2+2)/3:.5f}, "
          f"real {3*n**2/(2*n**2+1):.5f}")
    print(f"  rate/vacuum: virtual {rv:.5f}, real {rr:.5f}, "
          f"first order {1 + 7*x/6:.5f}")
    print(f"  virtual-real = {rv - rr:.5f}, (4/9)x^2 = {4*x**2/9:.5f}")
print("At the highest density:")
print(f"  scattering-series rate/vacuum = {scattering_rate(x):.5f}")
print(f"  Maxwell cavity rate/vacuum, a = 5 bohr: "
      f"{cavity_rate(n, k0 * radius):.5f}")
for size in (0.1, 0.3, 0.5):
    print(f"  Maxwell cavity rate/vacuum, k0*a = {size}: "
          f"{cavity_rate(n, size):.5f}")
print(f"  virtual: rate {rv*gamma0:.4e} a.u., "
      f"lifetime {ns_per_au/(rv*gamma0):.2f} ns")
print(f"  real: rate {rr*gamma0:.4e} a.u., "
      f"lifetime {ns_per_au/(rr*gamma0):.2f} ns")
print(f"Pair integral, coefficient of x: k0*a=0.2: {pair_large:.5f}, "
      f"k0*a=0.02: {pair_small:.5f}, 7/6 = {7/6:.5f}")
print("Series in x, virtual:", series_virtual, " real:", series_real)
print(f"Lorentz field/P: site {lorentz_site:.5f}, body centre "
      f"{lorentz_body:.5f}, 4pi/3 = {4*PI/3:.5f}")
print(f"Cluster of 27 dipoles, alpha = {pol_cluster} spacing^3, unit field:")
print(f"  centre field with atom {e_loc:.5f}, without {e_vac:.5f}, "
      f"alpha*reaction {pol_cluster*reaction_cluster:.5f}")
print(f"Coefficient of x^2 in the rate difference: continuum "
      f"{float(second_difference):.4f}, cubic vacancy {lattice_difference:.4f}")
print("success")
```

Printed output:

```
omega = 0.1 hartree, d = 1.0 a.u.
alpha = 10.0 bohr^3, cavity radius a = 5.0 bohr
k0 = 7.2974e-04 bohr^-1, k0*a = 3.6487e-03
vacuum rate = 5.1813e-10 a.u.
vacuum lifetime = 1.9300e+09 a.u. = 46.69 ns
N = 0.0006 bohr^-3: x = 0.07540, n = 1.03795, n^2 = 1.07734
  field factors: virtual 1.02578, real 1.02452
  rate/vacuum: virtual 1.09216, real 1.08947, first order 1.08796
  virtual-real = 0.00269, (4/9)x^2 = 0.00253
N = 0.002 bohr^-3: x = 0.25133, n = 1.12885, n^2 = 1.27431
  field factors: virtual 1.09144, real 1.07730
  rate/vacuum: virtual 1.34473, real 1.31012, first order 1.29322
  virtual-real = 0.03461, (4/9)x^2 = 0.02807
N = 0.006 bohr^-3: x = 0.75398, n = 1.41672, n^2 = 2.00709
  field factors: virtual 1.33570, real 1.20085
  rate/vacuum: virtual 2.52755, real 2.04296, first order 1.87965
  virtual-real = 0.48459, (4/9)x^2 = 0.25266
At the highest density:
  scattering-series rate/vacuum = 2.52755
  Maxwell cavity rate/vacuum, a = 5 bohr: 2.04294
  Maxwell cavity rate/vacuum, k0*a = 0.1: 2.02587
  Maxwell cavity rate/vacuum, k0*a = 0.3: 1.90241
  Maxwell cavity rate/vacuum, k0*a = 0.5: 1.71062
  virtual: rate 1.3096e-09 a.u., lifetime 18.47 ns
  real: rate 1.0585e-09 a.u., lifetime 22.85 ns
Pair integral, coefficient of x: k0*a=0.2: 1.13768, k0*a=0.02: 1.16637, 7/6 = 1.16667
Series in x, virtual: [1, 7/6, 17/24]  real: [1, 7/6, 19/72]
Lorentz field/P: site 4.18882, body centre 4.18877, 4pi/3 = 4.18879
Cluster of 27 dipoles, alpha = 0.05 spacing^3, unit field:
  centre field with atom 0.99371, without 0.95814, alpha*reaction 0.03579
Coefficient of x^2 in the rate difference: continuum 0.4444, cubic vacancy 0.2128
success
```
